# Climbing-image nudged elastic bands for charged-defect migration at fixed charge: verification in Python

```python
# Result under test: a nudged elastic band whose images all carry the same charge q,
# with one climbing image, ends with that image on the true saddle of E_q, whatever
# the spring constant; choosing the cheapest charge image by image gives a different,
# Fermi-level-dependent number.
# Symbols: x, y defect coordinates (nm); E_q energy (eV) for q = 1 or 0, with the extra
# electron of q = 0 counted from the valence-band edge; M minimum; S saddle;
# k spring constant (eV/nm^2); E_F Fermi level above the valence-band edge (eV).
import numpy as np
from scipy import constants as const
from scipy.ndimage import label
from scipy.optimize import root

HOP = 0.32            # distance between sites, nm
HEIGHT = 1.5          # main corrugation, eV
SKEW = 0.10           # second harmonic that removes mirror symmetry, eV
STIFF = 600.0         # transverse stiffness, eV/nm^2
BOW = 0.05            # sideways bow of the valley, nm
LEVEL = 2.9           # defect level at the site without acceptor, eV
LEVEL_DROP = 0.5      # lowering of the level midway, eV
LEVEL_SLOPE = 2.0     # lowering of the level with y, eV/nm
ACCEPTOR = 0.6        # acceptor lies at x = -ACCEPTOR, nm
EPS_R = 10.0          # static dielectric constant
GAP = 3.4             # band gap, eV
FERMI = 2.9           # Fermi level, eV
TEMP = 500.0          # temperature, K
MASS_U = 14.0         # defect mass, u
FIELD = 0.2           # V/nm, equal to 2 MV/cm
SIGMA_CM2 = 1e-15     # electron capture cross-section, cm^2
M_EFF = 0.2           # electron mass ratio

COULOMB = const.e / (4 * np.pi * const.epsilon_0 * EPS_R) * 1e9   # eV nm
MASS = MASS_U * const.atomic_mass
KB = const.k / const.e                                            # eV/K
HBAR = const.hbar / const.e                                       # eV s


def energy(x, y, q):
    s = np.sin(np.pi * x / HOP)**2
    value = (HEIGHT * s + SKEW * np.sin(4 * np.pi * x / HOP)
             + 0.5 * STIFF * (y - BOW * s)**2)
    if q == 1:
        return value - COULOMB / np.hypot(x + ACCEPTOR, y)
    return value + LEVEL - LEVEL_DROP * s - LEVEL_SLOPE * y


def gradient(r, q):
    x, y = r[..., 0], r[..., 1]
    s = np.sin(np.pi * x / HOP)**2
    ds = np.pi / HOP * np.sin(2 * np.pi * x / HOP)
    off = y - BOW * s
    gx = (HEIGHT * ds + SKEW * 4 * np.pi / HOP * np.cos(4 * np.pi * x / HOP)
          - STIFF * off * BOW * ds)
    gy = STIFF * off
    if q == 1:
        dist3 = np.hypot(x + ACCEPTOR, y)**3
        gx = gx + COULOMB * (x + ACCEPTOR) / dist3
        gy = gy + COULOMB * y / dist3
    else:
        gx = gx - LEVEL_DROP * ds
        gy = gy - LEVEL_SLOPE
    return np.stack([gx, gy], axis=-1)


def e_at(r, q):
    return energy(r[..., 0], r[..., 1], q)


def hessian(r, q, h=1e-5):
    cols = [(gradient(r + h * u, q) - gradient(r - h * u, q)) / (2 * h)
            for u in np.eye(2)]
    mat = np.array(cols)
    return 0.5 * (mat + mat.T)


def stationary(guess, q, field=0.0):
    push = np.array([q * field, 0.0])
    r = root(lambda p: gradient(p, q) - push, guess, tol=1e-12).x
    assert np.linalg.norm(gradient(r, q) - push) < 1e-7
    return r


def tangents(band, en):
    ahead, behind = band[2:] - band[1:-1], band[1:-1] - band[:-2]
    up, down = en[2:] - en[1:-1], en[:-2] - en[1:-1]
    big = np.maximum(abs(up), abs(down))
    small = np.minimum(abs(up), abs(down))
    slope = up * down < 0
    wa = np.where(slope, up > 0, np.where(up > down, big, small))
    wb = np.where(slope, up <= 0, np.where(up > down, small, big))
    t = wa[:, None] * ahead + wb[:, None] * behind
    return t / np.sqrt((t * t).sum(1))[:, None], ahead, behind


def relax(band, q, k, climber=None, leak=False, tol=1e-6):
    """Relax the band; leak=True keeps the perpendicular spring force."""
    band = band.copy()
    step = 1.0 / (1600.0 + 4.0 * k)
    for _ in range(40000):
        t, ahead, behind = tangents(band, e_at(band, q))
        g = gradient(band[1:-1], q)
        along = (g * t).sum(1)
        spring = k * (np.sqrt((ahead**2).sum(1)) - np.sqrt((behind**2).sum(1)))
        coeff = along + spring
        if climber is not None:
            coeff[climber - 1] = 2 * along[climber - 1]
        force = -g + coeff[:, None] * t
        if leak:
            bend = ahead - behind
            force += k * (bend - (bend * t).sum(1)[:, None] * t)
        if abs(force).max() < tol:
            return band
        band[1:-1] += step * force
    raise AssertionError("band did not converge")


def find_saddle(q, ends, k, n_images):
    line = np.linspace(0, 1, n_images + 2)[:, None]
    plain = relax(ends[0] + line * (ends[1] - ends[0]), q, k)
    top = int(np.argmax(e_at(plain, q)))
    return plain, relax(plain, q, k, climber=top), top


# gradient against finite differences of the energy
for q in (0, 1):
    for p in np.array([[0.03, 0.02], [0.13, 0.07], [0.27, -0.01]]):
        num = [(e_at(p + 1e-5 * u, q) - e_at(p - 1e-5 * u, q)) / 2e-5
               for u in np.eye(2)]
        assert np.allclose(num, gradient(p, q), atol=1e-4)

ends, saddle, barrier, bands = {}, {}, {}, {}
for q in (1, 0):
    ends[q] = [stationary(np.array([x0, 0.0]), q) for x0 in (-0.012, HOP - 0.012)]
    for m in ends[q]:
        assert np.linalg.eigvalsh(hessian(m, q)).min() > 0

# spring dependence at fixed charge
springs = (50.0, 200.0, 800.0)
runs = [find_saddle(1, ends[1], k, 7) for k in springs]
bands[1], top = runs[1][1], runs[1][2]
saddle[1] = bands[1][top]
e_min = {q: e_at(ends[q][0], q) for q in (0, 1)}
spring_barriers = [e_at(b[c], 1) - e_min[1] for _, b, c in runs]
band_scatter = max(abs(b - bands[1]).max() for _, b, _ in runs)
assert np.ptp(spring_barriers) < 1e-9 and band_scatter < 1e-6
seg = np.linalg.norm(np.diff(bands[1], axis=0), axis=1)
assert np.ptp(seg[:top]) < 1e-6 and np.ptp(seg[top:]) < 1e-6
plain15, climb15, top15 = find_saddle(1, ends[1], 200.0, 15)
barrier15 = e_at(climb15[top15], 1) - e_min[1]
_, bands[0], top0 = find_saddle(0, ends[0], 200.0, 7)
saddle[0] = bands[0][top0]
for q in (0, 1):
    barrier[q] = e_at(saddle[q], q) - e_min[q]
    lam = np.linalg.eigvalsh(hessian(saddle[q], q))
    assert lam[0] < 0 < lam[1]
    assert np.linalg.norm(gradient(saddle[q], q)) < 1e-5
assert abs(barrier15 - barrier[1]) < 1e-9
plain_error = [barrier[1] - (e_at(b, 1).max() - e_min[1])
               for b in (runs[1][0], plain15)]

# independent minimax barrier: lowest flood level that joins the two minima
H = 0.0005
xs, ys = np.arange(-0.10, 0.42, H), np.arange(-0.10, 0.15, H)
gx, gy = np.meshgrid(xs, ys, indexing="ij")
grid = {q: energy(gx, gy, q) for q in (0, 1)}


def flood(surface, pair):
    a, b = [(int(np.argmin(abs(xs - m[0]))), int(np.argmin(abs(ys - m[1]))))
            for m in pair]
    low = max(surface[a], surface[b])
    high = low + 3.0
    for _ in range(20):
        mid = 0.5 * (low + high)
        lab, _n = label(surface <= mid, structure=np.ones((3, 3)))
        if lab[a] == lab[b]:
            high = mid
        else:
            low = mid
    return high


flood_barrier = {q: flood(grid[q], ends[q]) - e_min[q] for q in (0, 1)}
for q in (0, 1):
    assert abs(flood_barrier[q] - barrier[q]) < 1e-4

# cheapest charge at each point: flood the lower envelope at two Fermi levels
mixed = []
for ef in (FERMI, FERMI - 0.1):
    envelope = np.minimum(grid[1] + ef, grid[0])
    mixed.append(flood(envelope, ends[1]) - (e_min[1] + ef))
mixed_slope = (mixed[0] - mixed[1]) / 0.1
mixed_formula = e_at(saddle[0], 0) - e_min[1] - FERMI
assert abs(mixed[0] - mixed_formula) < 1e-4
assert abs(mixed_slope + 1) < 1e-3

# stability of the climbing image against tangent misalignment
hess_s = hessian(saddle[1], 1)
lam_s, vec_s = np.linalg.eigh(hess_s)
unstable, stable = vec_s[:, 0] * np.sign(vec_s[0, 0]), vec_s[:, 1]
for deg, attracts in ((0, True), (40, True), (50, False)):
    t = np.cos(np.radians(deg)) * unstable + np.sin(np.radians(deg)) * stable
    rates = np.linalg.eigvals((np.eye(2) - 2 * np.outer(t, t)) @ hess_s)
    assert (rates.real.min() > 0) == attracts
tan_all, ahead, behind = tangents(bands[1], e_at(bands[1], 1))
tan_top = tan_all[top - 1]
misalign = np.degrees(np.arccos(min(1.0, abs(tan_top @ unstable))))
assert misalign < 45

# corner cutting when the perpendicular spring force is kept
bend = (ahead - behind)[top - 1]
bend_perp = bend - (bend @ tan_top) * tan_top
leak_shift, leak_error = [], []
for k in (20.0, 200.0):
    leaky = relax(bands[1], 1, k, climber=top, leak=True)
    leak_shift.append(np.linalg.norm(leaky[top] - saddle[1]))
    leak_error.append(e_at(leaky[top], 1) - e_at(saddle[1], 1))
leak_predicted = np.linalg.norm(20.0 * np.linalg.solve(hess_s, bend_perp))
assert abs(leak_shift[0] / leak_predicted - 1) < 0.10
assert abs(leak_error[1]) > 1e-4


# harmonic rates and their test by transition-state integrals
def omegas(r, q):
    return np.sqrt(abs(np.linalg.eigvalsh(hessian(r, q))) * const.e * 1e18 / MASS)


w_min = {q: omegas(ends[q][0], q) for q in (0, 1)}
w_sad = {q: omegas(saddle[q], q) for q in (0, 1)}
prefactor = {q: w_min[q].prod() / w_sad[q][1] / (2 * np.pi) for q in (0, 1)}


def rate(q, temp):
    return prefactor[q] * np.exp(-barrier[q] / (KB * temp))


def integral_ratio(temp):
    kt = KB * temp
    d = np.linspace(-0.08, 0.08, 4001)
    line = saddle[1] + d[:, None] * stable
    across = np.exp(-(e_at(line, 1) - e_at(saddle[1], 1)) / kt).sum() * (d[1] - d[0])
    side = ((gx - saddle[1][0]) * unstable[0] + (gy - saddle[1][1]) * unstable[1]) < 0
    basin = np.exp(-(grid[1][side] - e_min[1]) / kt).sum() * H * H
    speed = np.sqrt(const.k * temp / (2 * np.pi * MASS)) * 1e9
    return speed * across / basin / prefactor[1]


anharmonic_cold, anharmonic = integral_ratio(100.0), integral_ratio(TEMP)
assert abs(anharmonic_cold - 1) < 0.03


# charge exchange at the site
def neutral_ratio(temp):
    gap_q = e_min[0] - e_min[1] - FERMI
    return 2 * w_min[1].prod() / w_min[0].prod() * np.exp(-gap_q / (KB * temp))


def total_rate(temp):
    ratio = neutral_ratio(temp)
    return (rate(1, temp) + ratio * rate(0, temp)) / (1 + ratio)


m_el = M_EFF * const.m_e
n_c = 2 * (m_el * const.k * TEMP / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
n_el = n_c * np.exp(-(GAP - FERMI) / (KB * TEMP))
v_el = np.sqrt(8 * const.k * TEMP / (np.pi * m_el)) * 100
capture = SIGMA_CM2 * v_el * n_el
emission = capture / neutral_ratio(TEMP)
master = np.array([[-(capture + rate(1, TEMP)), emission],
                   [capture, -(emission + rate(0, TEMP))]])
escape = abs(np.linalg.eigvals(master)).min()
assert abs(escape / total_rate(TEMP) - 1) < 0.01
t1, t2 = TEMP - 5, TEMP + 5
activation = -np.log(total_rate(t2) / total_rate(t1)) / (1 / (KB * t2) - 1 / (KB * t1))
assert abs(activation - mixed[0]) < 0.01

# sizes of neglected effects
min_f = stationary(ends[1][0], 1, FIELD)
sad_f = stationary(saddle[1], 1, FIELD)
field_change = (e_at(sad_f, 1) - FIELD * sad_f[0]
                - e_at(min_f, 1) + FIELD * min_f[0] - barrier[1])
field_first = -FIELD * (saddle[1][0] - ends[1][0][0])
assert abs(field_change - field_first) < 5e-4
u_min = HBAR * w_min[1] / (2 * KB * TEMP)
u_sad = HBAR * w_sad[1] / (2 * KB * TEMP)
quantum = ((np.sinh(u_min) / u_min).prod() / (np.sinh(u_sad[1]) / u_sad[1])
           * u_sad[0] / np.sin(u_sad[0]))
crossover = HBAR * w_sad[1][0] / (2 * np.pi * KB)
arc = np.concatenate([[0], np.cumsum(seg)])
fine = np.linspace(0, arc[-1], 4001)
dense = np.stack([np.interp(fine, arc, bands[1][:, i]) for i in (0, 1)], axis=1)
below = np.mean(e_at(dense, 0) - e_at(dense, 1) < FERMI) * arc[-1]
passage = below * 1e-9 / np.sqrt(const.k * TEMP / MASS)
capture_prob = capture * passage
assert capture_prob < 1e-3

print(f"Inputs: hop {HOP} nm, corrugation {HEIGHT} eV, skew {SKEW} eV, bow {BOW} nm")
print(f"Transverse stiffness {STIFF:.0f} eV/nm^2, mass {MASS_U:.0f} u")
print(f"Level {LEVEL} eV, drop {LEVEL_DROP} eV, slope {LEVEL_SLOPE} eV/nm")
print(f"Acceptor distance {ACCEPTOR} nm, dielectric constant {EPS_R:.0f}")
print(f"Gap {GAP} eV, Fermi level {FERMI} eV, temperature {TEMP:.0f} K")
print(f"Coulomb constant e^2/(4 pi eps0 eps_r): {COULOMB:.4f} eV nm")
print("Positive band, k = 200: image, x (nm), y (nm), E - E_M (eV), level (eV)")
for i, r in enumerate(bands[1]):
    print(f"  {i} {r[0]:8.4f} {r[1]:8.4f} {e_at(r, 1) - e_min[1]:8.4f} "
          f"{e_at(r, 0) - e_at(r, 1):8.4f}")
print(f"Climbing image number: {top}")
print(f"Spacing before / after climber: {seg[0]:.5f} / {seg[-1]:.5f} nm")
for k, b in zip(springs, spring_barriers):
    print(f"Positive barrier, k = {k:.0f} eV/nm^2: {b:.6f} eV")
print(f"Largest coordinate change from the band with the middle spring constant: {band_scatter:.1e} nm")
print(f"Positive barrier with 15 images: {barrier15:.6f} eV")
print(f"Barrier missed without climbing, 7 / 15 images: "
      f"{plain_error[0]:.4f} / {plain_error[1]:.4f} eV")
print(f"Flood barrier, positive / neutral: "
      f"{flood_barrier[1]:.5f} / {flood_barrier[0]:.5f} eV")
print(f"Neutral barrier from band: {barrier[0]:.6f} eV")
print(f"Neutral saddle x, y: {saddle[0][0]:.4f}, {saddle[0][1]:.4f} nm")
print(f"Hessian eigenvalues at positive saddle: {lam_s[0]:.1f}, {lam_s[1]:.1f} eV/nm^2")
print(f"Angle of climber tangent to unstable mode: {misalign:.2f} degrees")
print(f"Leaky springs k = 20: shift {leak_shift[0]:.3e}, predicted {leak_predicted:.3e} nm")
print(f"Leaky springs k = 200: shift {leak_shift[1]:.3e} nm")
print(f"Leaky energy error, k = 20 / 200: {leak_error[0]:.2e} / {leak_error[1]:.2e} eV")
print(f"Mixed-charge barrier at E_F = {FERMI:.1f} / {FERMI - 0.1:.1f} eV: "
      f"{mixed[0]:.4f} / {mixed[1]:.4f} eV")
print(f"Slope of mixed-charge barrier with E_F: {mixed_slope:.4f}")
print(f"Neutral minus positive formation energy at site: {e_min[0]-e_min[1]-FERMI:.4f} eV")
print(f"Prefactor, positive / neutral: {prefactor[1]:.3e} / {prefactor[0]:.3e} 1/s")
print(f"Hop rate, positive / neutral: {rate(1, TEMP):.3e} / {rate(0, TEMP):.3e} 1/s")
print(f"Neutral-to-positive population ratio: {neutral_ratio(TEMP):.3e}")
print(f"Electron density {n_el:.2e} cm^-3, thermal speed {v_el:.2e} cm/s")
print(f"Assumed cross-section {SIGMA_CM2:.0e} cm^2, electron mass ratio {M_EFF}")
print(f"Capture / emission rate: {capture:.2e} / {emission:.2e} 1/s")
print(f"Escape rate away from the acceptor, master equation / weighted sum: {escape:.4e} / {total_rate(TEMP):.4e} 1/s")
print(f"Activation energy of this rate at fixed Fermi level: {activation:.4f} eV")
print(f"Field 2 MV/cm: barrier change {field_change:.4f}, first order {field_first:.4f} eV")
print(f"Quantum factor on positive rate: {quantum:.4f}; crossover {crossover:.0f} K")
print(f"Integral / harmonic rate at 100 K, 500 K: {anharmonic_cold:.4f}, {anharmonic:.4f}")
print(f"Path length with level below E_F {below:.3f} nm, passage {passage*1e12:.2f} ps")
print(f"Capture probability on that stretch at constant thermal speed: {capture_prob:.1e}")
print("checks complete")
```

It prints:

```
Inputs: hop 0.32 nm, corrugation 1.5 eV, skew 0.1 eV, bow 0.05 nm
Transverse stiffness 600 eV/nm^2, mass 14 u
Level 2.9 eV, drop 0.5 eV, slope 2.0 eV/nm
Acceptor distance 0.6 nm, dielectric constant 10
Gap 3.4 eV, Fermi level 2.9 eV, temperature 500 K
Coulomb constant e^2/(4 pi eps0 eps_r): 0.1440 eV nm
Positive band, k = 200: image, x (nm), y (nm), E - E_M (eV), level (eV)
  0  -0.0134   0.0009   0.0000   3.1352
  1   0.0247   0.0084   0.2175   3.0848
  2   0.0609   0.0224   0.6082   2.9147
  3   0.0966   0.0374   0.9992   2.7013
  4   0.1341   0.0475   1.3943   2.5324
  5   0.1728   0.0492   1.6086   2.4955
  6   0.2198   0.0396   1.2127   2.6496
  7   0.2644   0.0220   0.4480   2.8876
  8   0.3073   0.0008   0.0866   3.0495
Climbing image number: 5
Spacing before / after climber: 0.03879 / 0.04792 nm
Positive barrier, k = 50 eV/nm^2: 1.608552 eV
Positive barrier, k = 200 eV/nm^2: 1.608552 eV
Positive barrier, k = 800 eV/nm^2: 1.608552 eV
Largest coordinate change from the band with the middle spring constant: 3.9e-08 nm
Positive barrier with 15 images: 1.608552 eV
Barrier missed without climbing, 7 / 15 images: 0.0538 / 0.0028 eV
Flood barrier, positive / neutral: 1.60856 / 0.97429 eV
Neutral barrier from band: 0.974282 eV
Neutral saddle x, y: 0.1777, 0.0518 nm
Hessian eigenvalues at positive saddle: -352.0, 606.0 eV/nm^2
Angle of climber tangent to unstable mode: 1.31 degrees
Leaky springs k = 20: shift 3.516e-04, predicted 3.558e-04 nm
Leaky springs k = 200: shift 3.207e-03 nm
Leaky energy error, k = 20 / 200: 3.74e-05 / 3.11e-03 eV
Mixed-charge barrier at E_F = 2.9 / 2.8 eV: 1.2037 / 1.3037 eV
Slope of mixed-charge barrier with E_F: -1.0000
Neutral minus positive formation energy at site: 0.2294 eV
Prefactor, positive / neutral: 7.839e+12 / 6.697e+12 1/s
Hop rate, positive / neutral: 4.795e-04 / 1.013e+03 1/s
Neutral-to-positive population ratio: 1.135e-02
Electron density 4.41e+13 cm^-3, thermal speed 3.11e+07 cm/s
Assumed cross-section 1e-15 cm^2, electron mass ratio 0.2
Capture / emission rate: 1.37e+06 / 1.21e+08 1/s
Escape rate away from the acceptor, master equation / weighted sum: 1.1365e+01 / 1.1365e+01 1/s
Activation energy of this rate at fixed Fermi level: 1.2011 eV
Field 2 MV/cm: barrier change -0.0371, first order -0.0372 eV
Quantum factor on positive rate: 1.0488; crossover 60 K
Integral / harmonic rate at 100 K, 500 K: 0.9975, 0.9871
Path length with level below E_F 0.212 nm, passage 0.39 ps
Capture probability on that stretch at constant thermal speed: 5.3e-07
checks complete
```
